# Surface-Limited Decay of Excess Carriers in a Silicon Wafer: a numerical check

```python
"""Fundamental decay time of excess carriers in a wafer with two equal faces.

Result under test: tau = W^2/(4 D x^2), with x tan x = h, h = S W/(2 D),
0 < x < pi/2, and for every S
    W/(2S) + W^2/(12 D) < tau < W/(2S) + W^2/(pi^2 D).
W thickness (cm), S surface recombination velocity (cm/s),
D minority-carrier diffusivity (cm^2/s), tau decay time (s).
Bulk recombination is absent unless a bulk lifetime is named.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq
from scipy.special import jn_zeros

W, S, D = 200e-4, 100.0, 30.0
US = 1e6  # microseconds per second


def even_root(h, m=0):
    """Root of x tan x = h in (m pi, m pi + pi/2)."""
    return brentq(lambda x: x * np.sin(x) - h * np.cos(x),
                  m * np.pi, (m + 0.5) * np.pi, xtol=1e-15)


def odd_root(h):
    """First root of x cot x = -h, in (pi/2, pi)."""
    return brentq(lambda x: x * np.cos(x) + h * np.sin(x),
                  np.pi / 2, np.pi, xtol=1e-15)


def decay_time(x, diffusivity=D):
    return W**2 / (4 * diffusivity * x**2)


def surface_time(velocity=S, diffusivity=D):
    return decay_time(even_root(velocity * W / (2 * diffusivity)), diffusivity)


def loss_operator(cells, velocity=S, diffusivity=D):
    """Finite-volume balance: diagonal and off-diagonal of the loss matrix."""
    dz = W / cells
    link = diffusivity / dz**2
    diagonal = np.full(cells, 2 * link)
    face = 1 / (1 / velocity + dz / (2 * diffusivity)) / dz
    diagonal[[0, -1]] = link + face
    return diagonal, np.full(cells - 1, -link)


h = S * W / (2 * D)
x = even_root(h)
tau = decay_time(x)
tau_odd = decay_time(odd_root(h))
tau_even2 = decay_time(even_root(h, 1))

# Mode times against eigenvalues of the discretized diffusion operator
rates = eigh_tridiagonal(*loss_operator(400), eigvals_only=True,
                         select='i', select_range=(0, 2))
assert np.allclose(1 / rates, [tau, tau_odd, tau_even2], rtol=1e-4, atol=0)
for velocity in (1e3, 1e5):  # cases where the profile is far from flat
    rate = eigh_tridiagonal(*loss_operator(400, velocity), eigvals_only=True,
                            select='i', select_range=(0, 0))[0]
    assert abs(rate * surface_time(velocity) - 1) < 1e-4

# Hand iteration x^2 -> h x / tan x
iterates = [h]
for _ in range(3):
    guess = np.sqrt(iterates[-1])
    iterates.append(h * guess / np.tan(guess))
iterate_times = [W**2 / (4 * D * y) for y in iterates]
assert abs(iterate_times[-1] / tau - 1) < 1e-6

# Bracket for the decay time over six decades of h
for trial in np.logspace(-3, 3, 61):
    excess = 1 / even_root(trial)**2 - 1 / trial
    assert 1 / 3 < excess < 4 / np.pi**2
# Cotangent partial fractions; the omitted tail is about 2e-7
n = np.arange(1, 1000001, dtype=float)
for trial in (h, 1.0, 20.0):
    root = even_root(trial)
    series = np.sum(2 / (n**2 * np.pi**2 - root**2))
    assert abs(series - (1 / root**2 - 1 / trial)) < 1e-6
drain = W / (2 * S)
delay = W**2 / (12 * D)
upper = drain + W**2 / (np.pi**2 * D)
remainder = tau - drain - delay
next_term = W**2 / (4 * D) * h / 45
assert abs(remainder / next_term - 1) < 0.02  # higher terms are of order h

# Propagation in time of real initial profiles
cells = 200
diagonal, off = loss_operator(cells)
loss = np.diag(diagonal) + np.diag(off, 1) + np.diag(off, -1)
step = 20e-6
propagate = expm(-loss * step)
depth = (np.arange(cells) + 0.5) * W / cells
absorption_depth = 10e-4
pulse = np.exp(-depth / absorption_depth)
first = propagate @ pulse
second = propagate @ first
late_time = step / np.log(first[0] / second[0])
assert abs(late_time / tau - 1) < 1e-4
short = 1e-6
short_propagate = expm(-loss * short)
early = short_propagate @ pulse
early_next = short_propagate @ early
early_time = short / np.log(early[0] / early_next[0])
assert early_time < 0.5 * tau

uniform = np.ones(cells)
fraction = 2 * np.sin(x)**2 / (x * (x + np.sin(x) * np.cos(x)))
remaining = np.mean(propagate @ uniform)
assert abs(remaining * np.exp(step / tau) - fraction) < 1e-5
# Same check where the fraction is well below one
strong = 1e5
d2, o2 = loss_operator(cells, strong)
loss2 = np.diag(d2) + np.diag(o2, 1) + np.diag(o2, -1)
x2 = even_root(strong * W / (2 * D))
fraction2 = 2 * np.sin(x2)**2 / (x2 * (x2 + np.sin(x2) * np.cos(x2)))
left2 = np.mean(expm(-loss2 * 3e-6) @ uniform)
assert abs(left2 * np.exp(3e-6 / decay_time(x2)) / fraction2 - 1) < 1e-3

# Bulk lifetime: rates add
tau_defect = 1e-3
with_bulk = expm(-(loss + np.eye(cells) / tau_defect) * step)
one = with_bulk @ uniform
two = with_bulk @ one
tau_with_defect = 1 / (1 / tau + 1 / tau_defect)
assert abs(step / np.log(one.sum() / two.sum()) / tau_with_defect - 1) < 1e-4

# Rough values for p-type silicon near 300 K; the Auger one is a high estimate
acceptors = 1e16       # cm^-3
radiative = 5e-15      # cm^3/s
auger = 3e-30          # cm^6/s; p-type fits at this doping are two to four times lower
rate_radiative = radiative * acceptors
rate_auger = auger * acceptors**2
tau_intrinsic = 1 / (1 / tau + rate_radiative + rate_auger)
tau_all = 1 / (1 / tau_intrinsic + 1 / tau_defect)

# Rim of the wafer as a perfect sink, against a radial eigenvalue problem.
# Slowest lateral mode only: from even illumination it takes about 0.1 s to
# emerge, and until then the rim drains the total carrier number faster.
radius = 5.0
rim_rate = D * (jn_zeros(0, 1)[0] / radius)**2
rings = 200
dr = radius / rings
edge = np.arange(rings + 1) * dr
centre = (edge[1:] + edge[:-1]) / 2
outer = edge[1:].copy()
outer[-1] *= 2  # half-cell distance from last centre to the rim
radial_diag = D * (outer + edge[:-1]) / (centre * dr**2)
radial_off = -D * edge[1:-1] / (np.sqrt(centre[1:] * centre[:-1]) * dr**2)
radial_rate = eigh_tridiagonal(radial_diag, radial_off, eigvals_only=True,
                               select='i', select_range=(0, 0))[0]
assert abs(radial_rate / rim_rate - 1) < 1e-3
tau_rim = 1 / (1 / tau + rim_rate)

# Injection dependence of D from equal electron and hole fluxes
D_hole = 12.0


def ambipolar(ratio):
    """ratio = excess density / acceptor density."""
    electrons, holes = ratio, 1 + ratio
    return (electrons + holes) / (electrons / D_hole + holes / D)


for ratio in (0.01, 1.0, 10.0):
    # unknowns: common flux and scaled field, for unit density gradient
    flux, field = np.linalg.solve([[1, D * ratio],
                                   [1, -D_hole * (1 + ratio)]],
                                  [-D, -D_hole])
    assert abs(-flux / ambipolar(ratio) - 1) < 1e-12
D_low, D_high = ambipolar(0.01), ambipolar(10.0)
mobility = D * constants.e / (constants.k * 300.0)

print(f"thickness W = {W*1e4:.0f} um = {W:.3f} cm")
print(f"S = {S:.0f} cm/s, D = {D:.0f} cm^2/s")
print(f"electron mobility from D at 300 K = {mobility:.0f} cm^2/Vs")
print(f"h = S W/(2D) = {h:.6f}")
print(f"root x = {x:.6f}, x^2 = {x*x:.7f}")
print(f"W^2/(4D) = {W**2/(4*D)*US:.5f} us")
print(f"fundamental decay time = {tau*US:.4f} us")
print(f"fundamental decay rate = {1/tau:.1f} 1/s")
for i, (y, t) in enumerate(zip(iterates, iterate_times)):
    print(f"iterate {i}: x^2 = {y:.8f}, time = {t*US:.5f} us")
print(f"W/(2S) = {drain*US:.4f} us")
print(f"W^2/(12D) = {delay*US:.4f} us")
print(f"lower bound = {(drain+delay)*US:.4f} us")
print(f"W^2/(pi^2 D), limit of infinite S = {(upper-drain)*US:.4f} us")
print(f"upper bound = {upper*US:.4f} us")
print(f"time minus lower bound = {remainder*1e9:.3f} ns")
print(f"next series term = {next_term*1e9:.3f} ns")
print(f"finite-volume fundamental time = {US/rates[0]:.4f} us")
print(f"first odd mode time = {tau_odd*US:.4f} us")
print(f"second even mode time = {tau_even2*US:.4f} us")
print(f"face/midplane density = {np.cos(x):.5f}")
print(f"uniform start, fraction in fundamental = {fraction:.7f}")
print(f"pulse absorption depth = {absorption_depth*1e4:.0f} um")
print(f"front-face apparent time, 1 to 2 us = {early_time*US:.3f} us")
print(f"front-face apparent time, 20 to 40 us = {late_time*US:.4f} us")
print(f"rough acceptor density = {acceptors:.0e} cm^-3")
print(f"rough radiative coefficient = {radiative:.0e} cm^3/s")
print(f"rough Auger coefficient = {auger:.0e} cm^6/s")
print(f"radiative rate = {rate_radiative:.0f} 1/s")
print(f"Auger rate = {rate_auger:.0f} 1/s")
print(f"time with radiative and Auger loss = {tau_intrinsic*US:.2f} us")
print(f"assumed defect bulk lifetime = {tau_defect*1e3:.0f} ms")
print(f"time with defect loss only added = {tau_with_defect*US:.2f} us")
print(f"time with all three bulk losses = {tau_all*US:.2f} us")
print(f"wafer radius = {radius:.0f} cm, slowest-mode rim rate = {rim_rate:.2f} 1/s")
print(f"slowest-mode time with perfect-sink rim = {tau_rim*US:.3f} us")
print(f"rough hole diffusivity = {D_hole:.0f} cm^2/s")
print(f"D at excess/doping 0.01 = {D_low:.2f} cm^2/s")
print(f"time with that D = {surface_time(S, D_low)*US:.3f} us")
print(f"D at excess/doping 10 = {D_high:.2f} cm^2/s")
print(f"time with that D = {surface_time(S, D_high)*US:.3f} us")
print(f"time for S 10 % higher = {surface_time(1.1*S)*US:.2f} us")
print(f"time for S 10 % lower = {surface_time(0.9*S)*US:.2f} us")
print("all good")
```

It prints:

```
thickness W = 200 um = 0.020 cm
S = 100 cm/s, D = 30 cm^2/s
electron mobility from D at 300 K = 1160 cm^2/Vs
h = S W/(2D) = 0.033333
root x = 0.181566, x^2 = 0.0329662
W^2/(4D) = 3.33333 us
fundamental decay time = 101.1136 us
fundamental decay rate = 9889.9 1/s
iterate 0: x^2 = 0.03333333, time = 100.00000 us
iterate 1: x^2 = 0.03296214, time = 101.12613 us
iterate 2: x^2 = 0.03296628, time = 101.11342 us
iterate 3: x^2 = 0.03296623, time = 101.11356 us
W/(2S) = 100.0000 us
W^2/(12D) = 1.1111 us
lower bound = 101.1111 us
W^2/(pi^2 D), limit of infinite S = 1.3509 us
upper bound = 101.3509 us
time minus lower bound = 2.450 ns
next series term = 2.469 ns
finite-volume fundamental time = 101.1136 us
first odd mode time = 1.3156 us
second even mode time = 0.3355 us
face/midplane density = 0.98356
uniform start, fraction in fundamental = 0.9999757
pulse absorption depth = 10 um
front-face apparent time, 1 to 2 us = 2.866 us
front-face apparent time, 20 to 40 us = 101.1133 us
rough acceptor density = 1e+16 cm^-3
rough radiative coefficient = 5e-15 cm^3/s
rough Auger coefficient = 3e-30 cm^6/s
radiative rate = 50 1/s
Auger rate = 300 1/s
time with radiative and Auger loss = 97.66 us
assumed defect bulk lifetime = 1 ms
time with defect loss only added = 91.83 us
time with all three bulk losses = 88.97 us
wafer radius = 5 cm, slowest-mode rim rate = 6.94 1/s
slowest-mode time with perfect-sink rim = 101.043 us
rough hole diffusivity = 12 cm^2/s
D at excess/doping 0.01 = 29.57 cm^2/s
time with that D = 101.130 us
D at excess/doping 10 = 17.50 cm^2/s
time with that D = 101.912 us
time for S 10 % higher = 92.02 us
time for S 10 % lower = 112.22 us
all good
```
